# Oxide Budget of a Buffered HF Bath Before Ammonium Hexafluorosilicate Precipitates: a numerical check

```python
"""
Oxide budget of a buffered HF bath before (NH4)2SiF6 can precipitate.
Result under test:
    H = (M/rho) * (V/A) * (K/N**2 - c0),    h = H/n
H: cumulative oxide thickness; h: thickness per batch for n equal batches;
M, rho: molar mass and density of SiO2; V: bath volume; A: oxide area
of one batch; K: conditional solubility product in analytical
concentrations; N: ammonium concentration; c0: initial dissolved silicon.
Concentrations are in mol/L unless a variable name says otherwise.
Equilibrium and transport inputs are rough model values.
"""
import numpy as np
import sympy as sp
from scipy.constants import R
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize_scalar

# Bath and wafer inputs
K = 4.0
N = 10.0
acid = 3.5
c0 = 0.0
volume = 20.0                 # L
wafers = 50
diameter_cm = 20.0
wafer_thickness_cm = 0.0725
molar_mass = 60.084           # g/mol
density = 2.2                 # g/cm3
planned_batches = 10
prescribed_nm = 1000.0
etch_rate = 100.0             # nm/min

# Rough equilibrium constants, used to test the size of side reactions
Ka_HF = 6.8e-4
K_HF2 = 4.0
Ka_NH4 = 5.6e-10
K_hydrolysis = 1.0e-30        # SiF6(2-) to Si(OH)4 + 4 H+ + 6 F-
K_water = 1.0e-14

# Closed result
area = wafers * 2 * np.pi * diameter_cm**2 / 4       # cm2
c_star = K / N**2
capacity = volume * (c_star - c0)                  # mol
H_nm = capacity * molar_mass / density / area * 1e7
h_nm = H_nm / planned_batches


def silicon_from_thickness(thickness_nm):
    """Dissolved silicon concentration from the removed oxide volume."""
    oxide_cm3 = area * thickness_nm * 1e-7
    return c0 + oxide_cm3 * density / molar_mass / volume


def speciate(ammonium, hydrofluoric, silicon):
    """Solve total-fluorine and charge balances, without stoichiometry."""
    def species(logs):
        h, f = np.exp(logs)
        hf = h * f / Ka_HF
        hf2 = K_HF2 * hf * f
        nh4 = ammonium / (1 + Ka_NH4 / h)
        sif6 = silicon / (1 + K_hydrolysis / (h**4 * f**6))
        return dict(H=h, F=f, HF=hf, HF2=hf2, NH4=nh4,
                    SiF6=sif6, OH=K_water / h)

    def residual(logs):
        s = species(logs)
        fluorine = s["F"] + s["HF"] + 2*s["HF2"] + 6*s["SiF6"]
        charge = (s["NH4"] + s["H"] - s["F"] - s["HF2"]
                  - 2*s["SiF6"] - s["OH"])
        return [fluorine - ammonium - hydrofluoric, charge]

    logs = fsolve(residual, np.log([1e-5, 6.0]), xtol=1e-12)
    assert np.max(np.abs(residual(logs))) < 1e-8
    return species(logs)


def ion_product(ammonium, hydrofluoric, silicon):
    s = speciate(ammonium, hydrofluoric, silicon)
    return s["NH4"]**2 * s["SiF6"]


def speciation_threshold(ammonium, hydrofluoric):
    return brentq(lambda c: ion_product(ammonium, hydrofluoric, c) - K,
                  1e-4, 0.2)


# Reaction from element and charge conservation.
# Columns: SiO2, HF, F-, NH4+, SiF6(2-), H2O
balance = sp.Matrix([
    [1, 0, 0, 0, 1, 0],       # Si
    [2, 0, 0, 0, 0, 1],       # O
    [0, 1, 0, 4, 0, 2],       # H
    [0, 1, 1, 0, 6, 0],       # F
    [0, 0, 0, 1, 0, 0],       # N
    [0, 0, -1, 1, -2, 0],     # charge
])
null = balance.nullspace()
assert len(null) == 1
reaction = [int(x) for x in (-null[0] / null[0][0])]
assert reaction == [-1, -4, -2, 0, 1, 2]

# Onset and precipitated fraction from free-energy minimization


def solid_at_equilibrium(silicon):
    def free_energy(solid):
        n = N - 2*solid
        c = silicon - solid
        return n*(np.log(n)-1) + c*(np.log(c)-1) + solid*np.log(K)
    answer = minimize_scalar(free_energy, bounds=(0, silicon*(1-1e-9)),
                             method="bounded", options={"xatol": 1e-11})
    assert answer.success
    return answer.x


assert solid_at_equilibrium(0.98*c_star) < 1e-6
extra = 0.01*c_star
fraction_numeric = solid_at_equilibrium(c_star + extra) / extra
fraction_formula = 1 / (1 + 4*c_star/N)
assert abs(fraction_numeric - fraction_formula) < 1e-3

# Full speciation: threshold, acid use and ionic strength
c_speciation = speciation_threshold(N, acid)
assert abs(c_speciation/c_star - 1) < 1e-3
start = speciate(N, acid, c0)
end = speciate(N, acid, c_star)
acid_used = start["HF"] + start["HF2"] - end["HF"] - end["HF2"]
assert abs(acid_used / (4*(c_star-c0)) - 1) < 1e-3


def ionic_strength(s):
    return 0.5*(s["NH4"] + s["H"] + s["F"] + s["HF2"]
                + s["OH"] + 4*s["SiF6"])


ionic_change = ionic_strength(end) - ionic_strength(start)
assert abs(ionic_change - (c_star-c0)) < 1e-4
ammonia_fraction = 1 - end["NH4"]/N
hydrolysed_ratio = K_hydrolysis / (end["H"]**4 * end["F"]**6)
assert ammonia_fraction < 1e-3 and hydrolysed_ratio < 1e-6

# Thickness and batch count from an explicit history with speciation
H_history = brentq(
    lambda x: ion_product(N, acid, silicon_from_thickness(x)) - K,
    10.0, 2*H_nm)
assert abs(H_history/H_nm - 1) < 1e-3
safe_batches = int(np.floor(H_nm/prescribed_nm))
history_batches = 0
while ion_product(N, acid, silicon_from_thickness(
        (history_batches+1)*prescribed_nm)) <= K:
    history_batches += 1
assert history_batches == safe_batches

# Water loss with conserved ammonium, acid and silicon amounts
remaining = 0.95
evaporation_factor = remaining**3
evaporated_c = speciation_threshold(N/remaining, acid/remaining)
assert abs(evaporated_c*remaining/c_star - evaporation_factor) < 1e-3

# Ammonium make-up error
excess_ammonium = 1.05
ammonium_factor = excess_ammonium**-2
excess_c = speciation_threshold(N*excess_ammonium, acid)
assert abs(excess_c/c_star - ammonium_factor) < 1e-3

# Temperature effect, with a constant rough dissolution enthalpy
enthalpy = 30000.0            # J/mol
warm, cold = 298.15, 293.15   # K
cooling_factor = np.exp(-enthalpy/R*(1/cold - 1/warm))
log_change = quad(lambda t: enthalpy/(R*t*t), warm, cold)[0]
assert abs(np.exp(log_change) - cooling_factor) < 1e-10

# Silicon excess at an etching wafer: formula and transient diffusion
diffusivity = 1e-9            # m2/s
layer = 1e-4                  # m
flux = etch_rate*1e-9/60 * density*1e6/molar_mass    # mol/(m2 s)
surface_excess = flux*layer/diffusivity/1000       # mol/L
cells, dt = 50, 0.05
dx = layer/cells
laplacian = (np.diag(-2*np.ones(cells)) + np.diag(np.ones(cells-1), 1)
             + np.diag(np.ones(cells-1), -1))
laplacian[0, 0] = -1          # imposed flux at the wafer
laplacian[-1, -1] = -3        # zero excess at the outer cell face
step = np.linalg.inv(np.eye(cells) - dt*diffusivity/dx**2*laplacian)
source = np.zeros(cells)
source[0] = dt*flux/dx
profile = np.zeros(cells)
time_95 = None
for k in range(1200):
    profile = step @ (profile + source)
    wall = (profile[0] + flux*dx/(2*diffusivity))/1000
    if time_95 is None and wall >= 0.95*surface_excess:
        time_95 = (k+1)*dt
assert abs(wall/surface_excess - 1) < 1e-4
assert time_95 is not None and time_95/60 < h_nm/etch_rate
surface_h = h_nm*(c_star-c0-surface_excess)/(c_star-c0)

# Drag-out, with the lost solution replaced by fresh solution
film_cm = 20e-4
drag_L = area*film_cm/1000
keep = 1 - drag_L/volume
drag_factor = planned_batches*(1-keep)/(1-keep**planned_batches)
silicon = 0.0
for k in range(planned_batches):
    silicon += c_star*drag_factor/planned_batches
    if k < planned_batches-1:
        silicon -= silicon*drag_L/volume
assert abs(silicon/c_star - 1) < 1e-10

# Volume growth on dissolution, for a rough molar volume change
molar_growth = 0.060          # L per mol Si
grown = brentq(lambda x: x*(N*volume)**2 - K*(volume+molar_growth*x)**3,
               0.5*capacity, 2*capacity)
growth_change = grown/capacity - 1
assert abs(growth_change - 3*molar_growth*c_star) < 2e-4

edge_ratio = (np.pi*diameter_cm*wafer_thickness_cm
              / (2*np.pi*diameter_cm**2/4))

# Cautious case: cooling, water loss and surface excess together
cautious_mol = (capacity*cooling_factor*evaporation_factor
                - surface_excess*volume*remaining)
cautious_h = h_nm*cautious_mol/capacity
assert 0 < cautious_h < surface_h < h_nm

# The pure-salt rule, wrongly applied to this bath
pure_salt = (K/4)**(1/3)


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Conditional solubility product", f"{K:.2f}", "(mol/L)^3")
show("Ammonium concentration", f"{N:.2f}", "mol/L")
show("HF concentration", f"{acid:.2f}", "mol/L")
show("Initial dissolved silicon", f"{c0:.2f}", "mol/L")
show("Bath volume", f"{volume:.1f}", "L")
show("Wafers per batch", wafers)
show("Wafer diameter", f"{diameter_cm*10:.0f}", "mm")
show("Oxide area per batch, both faces", f"{area:.0f}", "cm2")
show("SiO2 molar mass", f"{molar_mass:.3f}", "g/mol")
show("Oxide density", f"{density:.2f}", "g/cm3")
show("Threshold silicon concentration", f"{c_star:.4f}", "mol/L")
show("Threshold from speciation", f"{c_speciation:.6f}", "mol/L")
show("Silicon capacity", f"{capacity:.4f}", "mol")
show("Dissolved oxide mass", f"{capacity*molar_mass:.2f}", "g")
show("Dissolved oxide volume",
     f"{capacity*molar_mass/density:.2f}", "cm3")
show("Cumulative thickness H", f"{H_nm:.0f}", "nm")
show("Cumulative thickness H, converted", f"{H_nm/1000:.2f}", "um")
show("Planned batches", planned_batches)
show("Thickness per planned batch h", f"{h_nm:.0f}", "nm")
show("Prescribed removal per batch", f"{prescribed_nm:.0f}", "nm")
show("Safe batches at prescribed removal", safe_batches)
show("Pure-salt rule concentration", f"{pure_salt:.2f}", "mol/L")
show("Pure-salt rule overestimate", f"{pure_salt/c_star:.1f}", "times")
show("HF equivalents consumed", f"{acid_used:.3f}", "mol/L")
show("Share of HF consumed", f"{100*acid_used/acid:.1f}", "%")
show("HF2- decrease", f"{100*(1-end['HF2']/start['HF2']):.1f}", "%")
show("Model pH at threshold", f"{-np.log10(end['H']):.2f}")
show("Ammonium present as NH3", f"{100*ammonia_fraction:.4f}", "%")
show("Hydrolysed silicon ratio", f"{hydrolysed_ratio:.1e}")
show("Ionic strength rise", f"{ionic_change:.4f}", "mol/L")
show("Extra silicon precipitating past onset",
     f"{100*fraction_formula:.1f}", "%")
show("Water-loss case, volume lost", f"{100*(1-remaining):.0f}", "%")
show("Thickness change, water loss",
     f"{100*(evaporation_factor-1):.1f}", "%")
show("Ammonium excess case", f"{100*(excess_ammonium-1):.0f}", "%")
show("Thickness change, ammonium excess",
     f"{100*(ammonium_factor-1):.1f}", "%")
show("Assumed dissolution enthalpy", f"{enthalpy/1000:.0f}", "kJ/mol")
show("Cooling case, from", f"{warm:.2f}", "K")
show("Cooling case, to", f"{cold:.2f}", "K")
show("Thickness change, cooling", f"{100*(cooling_factor-1):.1f}", "%")
show("Assumed etch rate", f"{etch_rate:.0f}", "nm/min")
show("Etch time per planned batch", f"{h_nm/etch_rate:.1f}", "min")
show("Assumed diffusivity", f"{diffusivity*1e4:.1e}", "cm2/s")
show("Assumed diffusion layer", f"{layer*1e6:.0f}", "um")
show("Silicon flux from wafer", f"{flux*1e-4:.2e}", "mol/(cm2 s)")
show("Surface silicon excess", f"{surface_excess:.4f}", "mol/L")
show("Time to 95% of surface excess", f"{time_95:.1f}", "s")
show("Thickness per batch, surface onset", f"{surface_h:.0f}", "nm")
show("Assumed drag-out film", f"{film_cm*1e4:.0f}", "um")
show("Drag-out per batch", f"{drag_L*1000:.1f}", "mL")
show("Thickness change, drag-out and top-up",
     f"{100*(drag_factor-1):.1f}", "%")
show("Assumed volume growth", f"{molar_growth*1000:.0f}", "cm3/mol")
show("Thickness change, volume growth", f"{100*growth_change:.2f}", "%")
show("Wafer edge area over face area", f"{100*edge_ratio:.2f}", "%")
show("Cautious thickness per batch", f"{cautious_h:.0f}", "nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Conditional solubility product: 4.00 (mol/L)^3
Ammonium concentration: 10.00 mol/L
HF concentration: 3.50 mol/L
Initial dissolved silicon: 0.00 mol/L
Bath volume: 20.0 L
Wafers per batch: 50
Wafer diameter: 200 mm
Oxide area per batch, both faces: 31416 cm2
SiO2 molar mass: 60.084 g/mol
Oxide density: 2.20 g/cm3
Threshold silicon concentration: 0.0400 mol/L
Threshold from speciation: 0.040004 mol/L
Silicon capacity: 0.8000 mol
Dissolved oxide mass: 48.07 g
Dissolved oxide volume: 21.85 cm3
Cumulative thickness H: 6955 nm
Cumulative thickness H, converted: 6.95 um
Planned batches: 10
Thickness per planned batch h: 695 nm
Prescribed removal per batch: 1000 nm
Safe batches at prescribed removal: 6
Pure-salt rule concentration: 1.00 mol/L
Pure-salt rule overestimate: 25.0 times
HF equivalents consumed: 0.160 mol/L
Share of HF consumed: 4.6 %
HF2- decrease: 4.5 %
Model pH at threshold: 4.91
Ammonium present as NH3: 0.0046 %
Hydrolysed silicon ratio: 5.0e-16
Ionic strength rise: 0.0400 mol/L
Extra silicon precipitating past onset: 98.4 %
Water-loss case, volume lost: 5 %
Thickness change, water loss: -14.3 %
Ammonium excess case: 5 %
Thickness change, ammonium excess: -9.3 %
Assumed dissolution enthalpy: 30 kJ/mol
Cooling case, from: 298.15 K
Cooling case, to: 293.15 K
Thickness change, cooling: -18.7 %
Assumed etch rate: 100 nm/min
Etch time per planned batch: 7.0 min
Assumed diffusivity: 1.0e-05 cm2/s
Assumed diffusion layer: 100 um
Silicon flux from wafer: 6.10e-09 mol/(cm2 s)
Surface silicon excess: 0.0061 mol/L
Time to 95% of surface excess: 11.4 s
Thickness per batch, surface onset: 589 nm
Assumed drag-out film: 20 um
Drag-out per batch: 62.8 mL
Thickness change, drag-out and top-up: 1.4 %
Assumed volume growth: 60 cm3/mol
Thickness change, volume growth: 0.73 %
Wafer edge area over face area: 0.72 %
Cautious thickness per batch: 384 nm
ALL CHECKS PASSED
```
